# Two Proofs of the Low–Burnett–Kroll Soft-Photon Theorem: a program that tests the result

```python
# Low-Burnett-Kroll theorem, units hbar=c=1, GeV, metric (+,-,-,-), e^2 = 4 pi alpha.
# Process: fermion a + scalar b -> fermion c + scalar d + photon (k, real eps, eps.k=0).
# eta=+1 out, -1 in; Q charge; kappa anomalous moment; F = epsslash kslash;
# N = any smooth extension of Lam_c T Lam_a, Lam=(pslash+m)/2m, elastic amplitude ubar T u.
# Claim 1: M/e = ubar_c[(J + sum G_i.d_i)N + (Qc+kc) F N/(2pc.k) - (Qa+ka) N F/(2pa.k)]u_a + O(k)
#   J = sum eta Q eps.p/p.k,  G_i = Q_i(eps.p_i k/p_i.k - eps).
# Claim 2: sum|M|^2 = -e^2 J.J [W + sum dp_i.d_i W] + O(k^0), W = spin-summed elastic |amp|^2,
#   J^mu = sum eta Q p^mu/p.k, dp_i = Q_i[(J.p_i)k/p_i.k - J]/J.J; moments drop out.
# Independent side: exact sum of Feynman diagrams of a gauge-invariant model with dressed legs.
import numpy as np
import mpmath as mp
from scipy import constants as const
from scipy.integrate import quad

I2, Z2, I4 = np.eye(2), np.zeros((2, 2)), np.eye(4, dtype=complex)
pauli = [np.array([[0, 1], [1, 0]]), np.array([[0, -1j], [1j, 0]]), np.array([[1, 0], [0, -1]])]
gam = [np.block([[I2, Z2], [Z2, -I2]]).astype(complex)] + \
      [np.block([[Z2, s], [-s, Z2]]).astype(complex) for s in pauli]
g5 = 1j * gam[0] @ gam[1] @ gam[2] @ gam[3]
inv, norm = np.linalg.inv, np.linalg.norm
def dot(a, b): return a[0] * b[0] - a[1:] @ b[1:]
def sl(a): return a[0] * gam[0] - a[1] * gam[1] - a[2] * gam[2] - a[3] * gam[3]
def onshell(v, m): return np.array([np.sqrt(m * m + v @ v), *v])
def spinors(p, m): return (sl(p) + m * I4)[:, :2] / np.sqrt(p[0] + m)
def bar(u): return u.conj().T @ gam[0]
def unit(th, ph): return np.array([np.sin(th) * np.cos(ph), np.sin(th) * np.sin(ph), np.cos(th)])
def boost(v, P):  # from the rest frame of P to the frame where it has momentum P
    M = np.sqrt(dot(P, P)); b = P[1:] / M; ga = P[0] / M; bv = b @ v[1:]
    return np.array([ga * v[0] + bv, *(v[1:] + b * (v[0] + bv / (ga + 1)))])
def pstar(s, m1, m2): return np.sqrt((s - (m1 + m2)**2) * (s - (m1 - m2)**2) / (4 * s))
def twobody(P, n, m1, m2):
    p1 = boost(onshell(pstar(dot(P, P), m1, m2) * n, m1), P)
    return p1, P - p1
def to_zero(f, h=3e-4): return 3 * f(h) - 3 * f(2 * h) + f(3 * h)  # quadratic extrapolation

class Fermion:  # S^-1 = A pslash - B, unit residue; Ball-Chiu vertex plus off-shell Pauli terms
    def __init__(s, m, Q, kap0, a, b):
        s.m, s.Q, s.kap0, s.a, s.b = m, Q, kap0, a, b
        s.a2, s.b2, s.c, s.h = 0.05, -0.05, 0.3, 0.4
        s.A0 = 1 - 2 * m * m * a + 2 * m * b
    def A(s, x): return s.A0 + s.a * x + s.a2 * x * x
    def B(s, x): return s.m * s.A0 + s.b * x + s.b2 * x * x
    def S(s, p):
        x = dot(p, p) - s.m**2
        return inv(s.A(x) * sl(p) - s.B(x) * I4)
    def pauli(s, e, q): return -0.5 * (sl(e) @ sl(q) - sl(q) @ sl(e)) / (2 * s.m)
    def vertex(s, e, po, pi):
        xo, xi = dot(po, po) - s.m**2, dot(pi, pi) - s.m**2
        bc = 0.5 * (s.A(xo) + s.A(xi)) * sl(e) + dot(e, po + pi) * (
            0.5 * (s.a + s.a2 * (xo + xi)) * sl(po + pi) - (s.b + s.b2 * (xo + xi)) * I4)
        X = s.pauli(e, po - pi)
        return s.Q * bc + s.kap0 * (1 + s.c * (xo + xi)) * X + s.h * (
            (sl(po) - s.m * I4) @ X + X @ (sl(pi) - s.m * I4))
    def measured_kappa(s):  # fit of the on-shell vertex to F1 gamma + F2 i sigma q/2m
        pi, po = onshell(np.array([.1, .2, .3]), s.m), onshell(np.array([.12, .17, .31]), s.m)
        ub, u = bar(spinors(po, s.m)), spinors(pi, s.m)
        cols = [np.concatenate([(ub @ f(e) @ u).ravel() for e in np.eye(4)])
                for f in (sl, lambda e: s.pauli(e, po - pi), lambda e: s.vertex(e, po, pi))]
        Amat = np.stack(cols[:2], axis=1)
        f = np.linalg.lstsq(Amat, cols[2], rcond=None)[0]
        assert norm(Amat @ f - cols[2]) < 1e-11 and abs(f[0] - s.Q) < 1e-11 and abs(f[1].imag) < 1e-10
        return f[1].real

mass = [1.0, 0.5, 1.2, 0.4]; eta = [-1, -1, 1, 1]; rs = 2.0
Mt, Ms, gt, gs, c5, w = 0.8, 2.5 - 0.1j, 1.0, 1.0, 0.5, 0.7
class Model:
    def __init__(s, Q, ka=1.3, kc=-2.0, kN=1.0):
        assert Q[0] + Q[1] == Q[2] + Q[3]
        s.Q, s.kN = Q, kN
        s.fa, s.fc = Fermion(mass[0], Q[0], ka, 0.1, 0.2), Fermion(mass[2], Q[2], kc, 0.05, -0.1)
        s.kap = (s.fa.measured_kappa(), s.fc.measured_kappa())
def SN(P): return inv(sl(P) - Ms * I4)
def DX(q): return 1 / (dot(q, q) - Mt**2)
def Vt(pa, ww): return (I4 + c5 * g5) @ (I4 + ww * (sl(pa) - mass[0] * I4))
def Tcore(pa, pb, q, P, ww): return -gt * Vt(pa, ww) * DX(q) - gs * g5 @ SN(P) @ sl(pb) @ g5
def T(pa, pb, pc, pd): return Tcore(pa, pb, pa - pc, pa + pb, w)

def M_exact(mod, e, k, p):
    pa, pb, pc, pd = p; Qa, Qb, Qc, Qd = mod.Q
    F = 0.5 * (sl(e) @ sl(k) - sl(k) @ sl(e)); q, q2 = pa - pc, pd - pb
    X = T(pa - k, pb, pc, pd) @ mod.fa.S(pa - k) @ mod.fa.vertex(e, pa - k, pa)
    X = X + mod.fc.vertex(e, pc, pc + k) @ mod.fc.S(pc + k) @ T(pa, pb, pc + k, pd)
    X = X + Qb * dot(e, 2 * pb - k) / (dot(pb - k, pb - k) - mass[1]**2) * T(pa, pb - k, pc, pd)
    X = X + Qd * dot(e, 2 * pd + k) / (dot(pd + k, pd + k) - mass[3]**2) * T(pa, pb, pc, pd + k)
    X = X - gt * Vt(pa, w) * DX(q) * (Qa - Qc) * dot(e, q + q2) * DX(q2)
    X = X + gt * Qa * w * (I4 + c5 * g5) @ sl(e) * DX(q2)
    X = X - gs * g5 @ SN(pc + pd) @ ((Qa + Qb) * sl(e) + mod.kN * F / (2 * Ms.real)) @ SN(pa + pb) @ sl(pb) @ g5
    X = X + gs * Qb * g5 @ SN(pc + pd) @ sl(e) @ g5
    return bar(spinors(pc, mass[2])) @ X @ spinors(pa, mass[0])

def project(p):  # smooth map onto physical elastic kinematics, identity on it
    pa, pb = onshell(p[0][1:], mass[0]), onshell(p[1][1:], mass[1]); P = pa + pb
    v = boost(p[2], np.array([P[0], *(-P[1:])]))[1:]
    return [pa, pb, *twobody(P, v / norm(v), mass[2], mass[3])]
def Lam(p, m): return (sl(p) + m * I4) / (2 * m)
def N_diag(p): return Lam(p[2], mass[2]) @ T(*p) @ Lam(p[0], mass[0])
def N_other(p):
    junk = dot(np.array([.3, 1., -.4, .2]), p[2] + p[3] - p[0] - p[1]) * gam[1] \
        + (dot(p[1], p[1]) - mass[1]**2) * gam[2]
    return Lam(p[2], mass[2]) @ Tcore(p[0], p[1], p[3] - p[1], p[2] + p[3], 0.0) @ Lam(p[0], mass[0]) + junk
def elastic(p):
    r = project(p); uc, ua = spinors(r[2], mass[2]), spinors(r[0], mass[0])
    return uc, bar(uc) @ T(*r) @ ua, ua
def N_data(p):
    uc, amp, ua = elastic(p)
    return uc @ amp @ bar(ua) / (4 * mass[0] * mass[2])
def W(p): return norm(elastic(p)[1])**2
def ddir(f, p, d, h=3e-6):
    return (f([x + h * y for x, y in zip(p, d)]) - f([x - h * y for x, y in zip(p, d)])) / (2 * h)

def setup(om, ang):
    n = unit(*ang[1]); k = om * np.array([1.0, *n])
    pa, pb = twobody(np.array([rs, 0, 0, 0.]), np.array([0, 0, 1.]), mass[0], mass[1])
    pc, pd = twobody(pa + pb - k, unit(*ang[0]), mass[2], mass[3])
    e1 = np.cross(n, [1., 0.3, 0.2]); e1 /= norm(e1)
    return k, [pa, pb, pc, pd], [np.array([0, *e1]), np.array([0, *np.cross(n, e1)])]
def full(mod, om, ang):
    k, p, pols = setup(om, ang)
    return np.array([M_exact(mod, e, k, p) for e in pols])  # [polarization, spin c, spin a]
def lbk(mod, om, ang, Nf=N_data, kap=None):
    k, p, pols = setup(om, ang); Q = mod.Q; ka, kc = mod.kap if kap is None else kap
    ub, u, N0, out = bar(spinors(p[2], mass[2])), spinors(p[0], mass[0]), Nf(p), []
    for e in pols:
        F = sl(e) @ sl(k)
        J = sum(eta[i] * Q[i] * dot(e, p[i]) / dot(p[i], k) for i in range(4))
        G = [Q[i] * (dot(e, p[i]) * k / dot(p[i], k) - e) for i in range(4)]
        spin = (Q[2] + kc) * F @ N0 / (2 * dot(p[2], k)) - (Q[0] + ka) * N0 @ F / (2 * dot(p[0], k))
        out.append([ub @ X @ u for X in (J * N0, ddir(Nf, p, G), spin)])
    return np.array(out).swapaxes(0, 1)  # leading, derivative, moment terms
def bk(mod, om, ang):
    k, p, _ = setup(om, ang); Q = mod.Q
    J = sum(eta[i] * Q[i] * p[i] / dot(p[i], k) for i in range(4)); JJ = dot(J, J)
    dp = [Q[i] * (dot(J, p[i]) * k / dot(p[i], k) - J) / JJ for i in range(4)]
    ps = [x + y for x, y in zip(p, dp)]
    assert norm(sum(eta[i] * ps[i] for i in range(4))) < 1e-10
    assert max(abs(dot(p[i], dp[i])) for i in range(4)) < 1e-10
    return -JJ * W(p), -JJ * om * ddir(W, p, [d / om for d in dp]), -JJ * W(ps), JJ, ps

# leg factor: Dirac identities, and direction-independent remainder of the half-off-shell leg
fa = Model((1, 1, 0, 2)).fa; pt = onshell(np.array([.3, -.2, .5]), fa.m); et = np.array([0, 1., 0, 0])
kt = np.array([1, 0, -.6, .8]); Ft = sl(et) @ sl(kt); ut = spinors(pt, fa.m)
Gs = sl(dot(et, pt) * kt / dot(pt, kt) - et)
assert norm(bar(ut) @ (Ft @ (sl(pt) - fa.m * I4) + 2 * dot(pt, kt) * Gs)) < 1e-12
assert norm(((sl(pt) - fa.m * I4) @ Ft - 2 * dot(pt, kt) * Gs) @ ut) < 1e-12
def leg(om, kh, kap):
    k = om * kh
    return bar(ut) @ (fa.vertex(et, pt, pt + k) @ fa.S(pt + k) - (fa.Q * sl(et) + kap * sl(et) @ sl(k)
                      / (2 * fa.m)) @ (sl(pt + k) + fa.m * I4) / (2 * dot(pt, k)))
def aniso(kap): return norm(to_zero(lambda o: leg(o, kt, kap) - leg(o, np.array([1, 0, 1., 0]), kap)))
leg_ok, leg_bad = aniso(fa.measured_kappa()), aniso(fa.kap0)
assert leg_ok < 1e-5 and leg_bad > 1e-2

# Tolerances cover extrapolation error O(h^3) and round-off O(1e-15/h^2) near the leg poles.
deg = np.pi / 180; ang0 = ((60 * deg, 0.0), (100 * deg, 40 * deg))
rng = np.random.default_rng(1)
wi, ra, rbk, rsh, rku, rkp, rnlp, rbad, rN = ([] for _ in range(9))
for Q in [(1, 1, 0, 2), (1, -1, 2, -2), (0, 1, -1, 2), (2, -1, 1, 0)]:
    for ang in (ang0, tuple((rng.uniform(.3, 2.8), rng.uniform(0, 6.28)) for _ in range(2))):
        mod = Model(Q); mk = Model(Q, ka=2.3, kc=-1.0); mN = Model(Q, kN=0.0)
        k, p, _ = setup(0.1, ang)
        wi.append(norm(M_exact(mod, k, k, p)) / np.sqrt(W(p)))
        nlp = norm(lbk(mod, 3e-4, ang)[1:].sum(0))
        for Nf in (N_diag, N_other, N_data):
            ra.append(norm(to_zero(lambda o: full(mod, o, ang) - lbk(mod, o, ang, Nf).sum(0))) / nlp)
        bare = (mod.fa.kap0, mod.fc.kap0)
        rbad.append(norm(to_zero(lambda o: full(mod, o, ang) - lbk(mod, o, ang, kap=bare).sum(0))) / nlp)
        rN.append(norm(to_zero(lambda o: full(mod, o, ang) - full(mN, o, ang))) / nlp)
        assert norm(full(mod, .1, ang) - full(mN, .1, ang)) / nlp > 1e-4
        sc = 3e-4**2 * bk(mod, 3e-4, ang)[0] / rs
        rbk.append(abs(to_zero(lambda o: o * (norm(full(mod, o, ang))**2 - sum(bk(mod, o, ang)[:2])))) / sc)
        rsh.append(abs(to_zero(lambda o: o * (norm(full(mod, o, ang))**2 - bk(mod, o, ang)[2]))) / sc)
        rnlp.append(abs(to_zero(lambda o: o * bk(mod, o, ang)[1])) / sc)
        rku.append(abs(to_zero(lambda o: o * (norm(full(mk, o, ang))**2 - norm(full(mod, o, ang))**2))) / sc)
        rkp.append(abs(to_zero(lambda o: o * (norm(full(mk, o, ang)[:, :, 0])**2
                                              - norm(full(mod, o, ang)[:, :, 0])**2))) / sc)
assert max(wi) < 1e-10 and max(ra) < 1e-5 and max(rN) < 1e-5 and min(rbad) > 1e-3
assert max(rbk) < 1e-4 and max(rsh) < 1e-4 and max(rnlp) > 0.05
assert max(rku) < 1e-4 and max(rkp) > 1e-2

# slope of the bubble B(p^2) at p^2 = m^2 - delta, m = 1 GeV, exchanged mass mu
def slope(d, mu):
    return float(mp.quad(lambda x: x * (1 - x) / (x * x + x * (1 - x) * d + (1 - x) * mu * mu),
                         [0, d, 10 * d, 100 * d, 1000 * d, 1]))
s0, s3 = [slope(d, 0) for d in (1e-4, 1e-5)], [slope(d, .3) for d in (1e-4, 1e-5)]
for d, v in zip((1e-4, 1e-5), s0):
    assert abs(v - (-1 / (1 - d) + np.log(1 / d) / (1 - d)**2)) < 1e-8
assert abs(s0[1] - s0[0] - np.log(10)) < 5e-3 and abs(s3[1] - s3[0]) < 1e-3

# phase space per d omega dOmega_k dOmega_c*, tested on the massless three-body volume
def dphi(om, m1, m2):
    s2 = rs * rs - 2 * rs * om
    return om / (2 * (2 * np.pi)**3) * pstar(s2, m1, m2) / (16 * np.pi**2 * np.sqrt(s2))
assert abs(quad(lambda o: (4 * np.pi)**2 * dphi(o, 0, 0), 0, rs / 2)[0] * 256 * np.pi**3 / rs**2 - 1) < 1e-9

mod = Model((1, 1, 0, 2)); om = 0.05; e2 = 4 * np.pi * const.alpha
nb = (const.hbar * const.c / (const.e * 1e9))**2 / 1e-37
print("masses a,b,c,d [GeV]:", mass, " charges [e]:", mod.Q, " sqrt(s) [GeV]:", rs)
print(f"M_t = {Mt} GeV, M_s = {Ms} GeV, kappa_N = {mod.kN}")
print(f"g_t = {gt} GeV, g_s = {gs} 1/GeV, c5 = {c5}, w = {w} 1/GeV")
for nm, f, kp in (("a", mod.fa, mod.kap[0]), ("c", mod.fc, mod.kap[1])):
    print(f"leg {nm}: a={f.a} b={f.b} a2={f.a2} b2={f.b2} c={f.c} h={f.h} [GeV powers] kappa0={f.kap0}")
    print(f"leg {nm}: A0={f.A0:.4f}, fitted kappa={kp:.6f}, Q+kappa={f.Q + kp:.6f} [e/2m]")
print(f"alpha = {const.alpha:.9f}, e^2 = {e2:.7f}, 1 GeV^-2 = {nb:.6g} nb")
print(f"leg remainder anisotropy [GeV^-1/2]: true kappa {leg_ok:.1e}, kappa0 {leg_bad:.3f}")
print(f"worst Ward identity |k.M|/(e sqrt W): {max(wi):.1e}")
print(f"worst k^0 amplitude residual / k^0 term: {max(ra):.1e}; with kappa0, smallest: {min(rbad):.3f}")
print(f"worst k^0 effect of kappa_N 1->0 / k^0 term: {max(rN):.1e}")
print(f"1/k residual (scaled): BK {max(rbk):.1e}, shifted {max(rsh):.1e}; 1/k term up to {max(rnlp):.3f}")
print(f"1/k effect of kappa+1 (scaled): unpolarized {max(rku):.1e}, polarized up to {max(rkp):.3f}")
print(f"same, polarized, worked example: {rkp[0]:.4f}")
print(f"bubble slope [GeV^-2], delta=1e-4,1e-5 GeV^2: mu=0: {s0[0]:.4f} {s0[1]:.4f}")
print(f"   mu=0.3 GeV: {s3[0]:.4f} {s3[1]:.4f}; ln 10 = {np.log(10):.4f}")
k, p, _ = setup(om, ang0)
print(f"example: omega = {om} GeV; angles [deg] c* {np.round(np.array(ang0[0]) / deg, 1)},"
      f" photon {np.round(np.array(ang0[1]) / deg, 1)}")
for nm, v in zip(("k", "pa", "pb", "pc", "pd"), [k] + p):
    print(f"{nm} [GeV] =", np.round(v, 5) + 0.0)
print("p_i.k [GeV^2] =", np.round([dot(x, k) for x in p], 6))
lp, nl, sh, JJ, ps = bk(mod, om, ang0); L = lbk(mod, om, ang0); Mx = full(mod, om, ang0)
print(f"J.J = {JJ:.4f} GeV^-2")
for nm, x in (("projected", p), ("shifted", ps)):
    r = project(x)
    print(f"{nm} elastic point: s={dot(r[0] + r[1], r[0] + r[1]):.5f}, "
          f"t={dot(r[0] - r[2], r[0] - r[2]):.5f} GeV^2, W={W(x):.5f}")
print(f"norms of M/e [GeV^-1]: leading {norm(L[0]):.4f}, derivative {norm(L[1]):.4f}, moment {norm(L[2]):.4f}")
print(f"   exact {norm(Mx):.4f}, exact-leading {norm(Mx - L[0]):.4f}, exact-LBK {norm(Mx - L.sum(0)):.4f}")
print(f"sum|M|^2/e^2 [GeV^-2]: 1/k^2 term {lp:.3f}, 1/k term {nl:.3f}")
fac = om * dphi(om, mass[2], mass[3]) * 0.5 * e2 / (4 * pstar(rs**2, mass[0], mass[1]) * rs)
print(f"|p_in| = {pstar(rs**2, mass[0], mass[1]):.5f} GeV, "
      f"|p*_out| = {pstar(rs**2 - 2 * rs * om, mass[2], mass[3]):.5f} GeV, prefactor = {fac:.5e}")
for nm, v in (("leading", lp), ("BK", lp + nl), ("BK shifted", sh), ("exact", norm(Mx)**2)):
    print(f"{nm}: sum|M|^2/e^2={v:.3f} GeV^-2; omega dsigma={fac * v:.5e} GeV^-2/sr^2 = {fac * v * nb:.4f} nb/sr^2")
print("omega[GeV]  rel.err amplitude: leading, LBK | rel.err sum|M|^2: leading, BK")
for o in (0.1, 0.05, 0.02, 0.01, 0.005):
    L, Mx, b = lbk(mod, o, ang0), full(mod, o, ang0), bk(mod, o, ang0); ex = norm(Mx)**2
    print(f"{o:6.3f}  {norm(Mx - L[0]) / norm(Mx):.3e} {norm(Mx - L.sum(0)) / norm(Mx):.3e}"
          f" | {b[0] / ex - 1:+.3e} {(b[0] + b[1]) / ex - 1:+.3e}")
print("every check passed")
```

Output:

```
masses a,b,c,d [GeV]: [1.0, 0.5, 1.2, 0.4]  charges [e]: (1, 1, 0, 2)  sqrt(s) [GeV]: 2.0
M_t = 0.8 GeV, M_s = (2.5-0.1j) GeV, kappa_N = 1.0
g_t = 1.0 GeV, g_s = 1.0 1/GeV, c5 = 0.5, w = 0.7 1/GeV
leg a: a=0.1 b=0.2 a2=0.05 b2=-0.05 c=0.3 h=0.4 [GeV powers] kappa0=1.3
leg a: A0=1.2000, fitted kappa=1.500000, Q+kappa=2.500000 [e/2m]
leg c: a=0.05 b=-0.1 a2=0.05 b2=-0.05 c=0.3 h=0.4 [GeV powers] kappa0=-2.0
leg c: A0=0.6160, fitted kappa=-2.000000, Q+kappa=-2.000000 [e/2m]
alpha = 0.007297353, e^2 = 0.0917012, 1 GeV^-2 = 389379 nb
leg remainder anisotropy [GeV^-1/2]: true kappa 8.7e-09, kappa0 0.427
worst Ward identity |k.M|/(e sqrt W): 1.2e-14
worst k^0 amplitude residual / k^0 term: 2.0e-08; with kappa0, smallest: 0.041
worst k^0 effect of kappa_N 1->0 / k^0 term: 1.3e-10
1/k residual (scaled): BK 7.4e-08, shifted 1.3e-06; 1/k term up to 6.728
1/k effect of kappa+1 (scaled): unpolarized 1.4e-08, polarized up to 0.163
same, polarized, worked example: 0.0177
bubble slope [GeV^-2], delta=1e-4,1e-5 GeV^2: mu=0: 8.2121 10.5131
   mu=0.3 GeV: 0.7226 0.7226; ln 10 = 2.3026
example: omega = 0.05 GeV; angles [deg] c* [60.  0.], photon [100.  40.]
k [GeV] = [ 0.05     0.03772  0.03165 -0.00868]
pa [GeV] = [1.1875  0.      0.      0.64043]
pb [GeV] = [ 0.8125   0.       0.      -0.64043]
pc [GeV] = [ 1.29604  0.41457 -0.0211   0.25965]
pd [GeV] = [ 0.65396 -0.45229 -0.01055 -0.25097]
p_i.k [GeV^2] = [0.064936 0.035064 0.052087 0.047913]
J.J = -160.3801 GeV^-2
projected elastic point: s=4.00000, t=-0.32147 GeV^2, W=5.56191
shifted elastic point: s=4.04820, t=-0.33953 GeV^2, W=5.41658
norms of M/e [GeV^-1]: leading 29.8746, derivative 3.2382, moment 6.1847
   exact 30.6109, exact-leading 7.6784, exact-LBK 0.5607
sum|M|^2/e^2 [GeV^-2]: 1/k^2 term 892.020, 1/k term -25.810
|p_in| = 0.64043 GeV, |p*_out| = 0.50773 GeV, prefactor = 7.43827e-11
leading: sum|M|^2/e^2=892.020 GeV^-2; omega dsigma=6.63508e-08 GeV^-2/sr^2 = 0.0258 nb/sr^2
BK: sum|M|^2/e^2=866.209 GeV^-2; omega dsigma=6.44310e-08 GeV^-2/sr^2 = 0.0251 nb/sr^2
BK shifted: sum|M|^2/e^2=868.711 GeV^-2; omega dsigma=6.46171e-08 GeV^-2/sr^2 = 0.0252 nb/sr^2
exact: sum|M|^2/e^2=937.027 GeV^-2; omega dsigma=6.96986e-08 GeV^-2/sr^2 = 0.0271 nb/sr^2
omega[GeV]  rel.err amplitude: leading, LBK | rel.err sum|M|^2: leading, BK
 0.100  4.642e-01 7.675e-02 | -2.032e-01 -2.645e-01
 0.050  2.508e-01 1.832e-02 | -4.803e-02 -7.558e-02
 0.020  1.023e-01 2.819e-03 | -2.323e-03 -1.247e-02
 0.010  5.124e-02 6.934e-04 | +1.787e-03 -3.118e-03
 0.005  2.561e-02 1.718e-04 | +1.630e-03 -7.779e-04
every check passed
```
